# Equivalent-oxide-thickness penalty from depletion of a polysilicon gate

## Question

I am trying to find how much polysilicon gate depletion adds to the equivalent oxide thickness (EOT) of a transistor. The gate is n-type with $N=10^{20}\ \mathrm{cm^{-3}}$ donors, and it balances $10^{13}$ electronic charges per square centimetre on the other side of the oxide.

I can find a depletion depth, but then I get two answers. If I treat the depleted silicon as an extra dielectric layer, I get one thickness. If I find the voltage lost in the gate and divide it by the oxide field, I get half of that. Which is the EOT penalty? I also worry that the voltage drop is so small, only a few times $kT/q$, that a sharply bounded depletion layer may not make sense.

## Answer

Both of your thicknesses mean something, but they answer different questions. An EOT taken from a capacitance measurement is a small-signal quantity, so it needs the derivative of the gate drop with respect to charge. The ratio of drop to oxide field tells you how much voltage has been lost in total.

### Setting up the depletion layer

Let $s=10^{13}\ \mathrm{cm^{-2}}$ be the number of positive charges per unit area in the gate, and $q>0$ the elementary charge. The gate is positive and faces an inverted n-channel. Its positive charge comes from donors whose electrons have moved away from the oxide. If the gate charge were negative, electrons would accumulate instead and this calculation would not apply.

Assume uniform, fully ionized donors and no holes in the gate. Measure the depth $z$ from the oxide into the gate. In the full-depletion model there are no electrons for $z<W$, and the gate is neutral beyond $W$. Charge balance gives

$$
NW=s,\qquad W=\frac{s}{N}=\frac{10^{13}\ \mathrm{cm^{-2}}}{10^{20}\ \mathrm{cm^{-3}}}=10^{-7}\ \mathrm{cm}=1\ \mathrm{nm}.
$$

The field vanishes in the neutral gate. By Gauss's law, its magnitude at depth $z$ is set by the charge lying deeper than $z$:

$$
E(z)=\frac{qN(W-z)}{\varepsilon_{\rm Si}} .
$$

The voltage across the layer is therefore

$$
V_p=\int_0^W E\,dz
=\frac{qN}{\varepsilon_{\rm Si}}\left(W^2-\frac{W^2}{2}\right)
=\frac{qNW^2}{2\varepsilon_{\rm Si}}
=\frac{qs^2}{2\varepsilon_{\rm Si}N}.
$$

I count $V_p$ as positive; the gate surface at the oxide is at a lower potential than the gate interior.

### From voltage to EOT

Let the oxide have thickness $t_{\rm ox}$, permittivity $\varepsilon_{\rm ox}$ and no charge inside it. Its voltage is $V_{\rm ox}=qst_{\rm ox}/\varepsilon_{\rm ox}$. The gate voltage is $V_{\rm ox}+V_p$ plus a constant and the potential change in the channel. The channel contributes its own term to the inverse capacitance. I leave that term out, because the question concerns what the gate adds.

The charge per area is $qs$, so the inverse capacitance per area of the oxide and gate is

$$
\frac1C=\frac{1}{q}\frac{d(V_{\rm ox}+V_p)}{ds}
=\frac{t_{\rm ox}}{\varepsilon_{\rm ox}}+\frac{1}{q}\frac{qs}{\varepsilon_{\rm Si}N}
=\frac{t_{\rm ox}}{\varepsilon_{\rm ox}}+\frac{W}{\varepsilon_{\rm Si}} .
$$

The EOT is defined by $1/C=(t_{\rm ox}+\Delta t)/\varepsilon_{\rm ox}$. Multiplying by $\varepsilon_{\rm ox}$ and subtracting $t_{\rm ox}$ gives

$$
\Delta t=\frac{\varepsilon_{\rm ox}}{\varepsilon_{\rm Si}}W
=\frac{\kappa_{\rm ox}}{\kappa_{\rm Si}}\frac{s}{N}.
$$

With relative permittivities $\kappa_{\rm ox}=3.9$ and $\kappa_{\rm Si}=11.7$,

$$
\boxed{\Delta t=\frac{3.9}{11.7}\times1\ \mathrm{nm}=0.33\ \mathrm{nm}=3.3\ \text{Å}}
$$

This is the full-depletion answer. For an oxide of 1.5 nm, the total becomes 1.83 nm. The capacitance of oxide and gate together falls by $1-1.5/1.83=18\%$ relative to the same oxide with an ideal metal gate, whose charge sits in a sheet at the interface. In a whole transistor the channel's own term makes the percentage loss smaller.

### Where the factor of two comes from

The drop itself is

$$
V_p=\frac{(1.602\times10^{-19}\,\mathrm{C})(10^{13}\,\mathrm{cm^{-2}})^2}
{2(11.7)(8.854\times10^{-14}\,\mathrm{F/cm})(10^{20}\,\mathrm{cm^{-3}})}
=0.077\ \mathrm{V}.
$$

The oxide field is $qs/\varepsilon_{\rm ox}=4.64$ MV/cm, or 0.464 V/nm. Your second method gives

$$
\Delta t_{\rm static}=\frac{V_p}{qs/\varepsilon_{\rm ox}}
=\frac{\varepsilon_{\rm ox}}{qs}\frac{qs^2}{2\varepsilon_{\rm Si}N}
=\frac{\Delta t}{2}=0.17\ \mathrm{nm}.
$$

This is the extra oxide that would drop the same total voltage at this charge. Because $V_p\propto s^2$, its slope $dV_p/ds$ is twice the ratio $V_p/s$.

There is also a geometrical reading. Write the net charge density as $q\rho(z)$, whatever its shape. Gauss's law gives $E(z)=(q/\varepsilon_{\rm Si})\int_z^\infty\rho(z')\,dz'$. Integrate this over $z$ and exchange the order of integration. Each charge at $z'$ then contributes for all $0<z<z'$, a length $z'$, so

$$
V_p=\frac{q}{\varepsilon_{\rm Si}}\int_0^\infty z\,\rho(z)\,dz,
\qquad
\frac{dV_p}{ds}=\frac{q}{\varepsilon_{\rm Si}}\int_0^\infty z\,\frac{\partial\rho}{\partial s}\,dz
\equiv\frac{q\bar z}{\varepsilon_{\rm Si}} .
$$

Since $\int\partial\rho/\partial s\,dz=1$, the length $\bar z$ is the centroid of the *added* charge, and $\Delta t=(\kappa_{\rm ox}/\kappa_{\rm Si})\bar z$. In the depletion model, added charge appears at the edge, so $\bar z=W$. The charge already present is spread evenly from $0$ to $W$, with its centroid at $W/2$. That is your factor of two.

### Is a sharp edge acceptable?

Your worry is reasonable. At 300 K, $kT/q=0.0259$ V, so the drop is only $3.0\,kT/q$. We can keep the electron tail by letting the electron density $n$ vary smoothly.

Let $U(z)$ be the conduction-band edge measured from the gate's Fermi level, with $U_b$ its value deep in the gate and $U_s$ its value at the oxide. Electron energy is $-q$ times electrostatic potential, so Poisson's equation becomes

$$
U''=\frac{q^2}{\varepsilon_{\rm Si}}\,[N-n(U)] .
$$

Integrating over the gate, with $U'=0$ deep inside, gives $U'(0)=-q^2s/\varepsilon_{\rm Si}$. Next multiply the equation by $U'$. The left side becomes $\tfrac12 d(U'^2)/dz$, and on the right $U'\,dz=dU$. Integrating from the oxide to the interior,

$$
0-\frac{q^4s^2}{2\varepsilon_{\rm Si}^2}
=\frac{q^2}{\varepsilon_{\rm Si}}\int_{U_s}^{U_b}[N-n(U)]\,dU .
$$

Reversing the limits removes the minus sign:

$$
\frac{q^2s^2}{2\varepsilon_{\rm Si}}=\int_{U_b}^{U_s}[N-n(U)]\,dU .
$$

Differentiate with respect to $s$. Only the upper limit depends on $s$, so with $n_s=n(U_s)$,

$$
\frac{q^2s}{\varepsilon_{\rm Si}}=(N-n_s)\frac{dU_s}{ds}.
$$

Since $V_p=(U_s-U_b)/q$, we have $dV_p/ds=qs/[\varepsilon_{\rm Si}(N-n_s)]$, and hence

$$
\Delta t=\frac{\varepsilon_{\rm ox}}{q}\frac{dV_p}{ds}
=\frac{\kappa_{\rm ox}}{\kappa_{\rm Si}}\frac{s}{N-n_s}.
$$

Full depletion is recovered when $n_s\ll N$. As long as the electron density depends only on the local band energy, what matters for the capacitance at a given charge and doping is therefore how empty the gate is at the oxide surface.

To find $n_s$, I used Fermi–Dirac statistics with silicon's six conduction-band valleys, taking masses of 0.916 and 0.19 electron masses along and across each valley. The Fermi level in the neutral gate is then 0.065 eV above the band edge, so the gate is degenerate. Solving the integral equation numerically gives $n_s/N=0.034$ and

$$
\Delta t=\frac{0.333\ \mathrm{nm}}{1-0.034}=0.345\ \mathrm{nm}.
$$

The smooth edge raises the capacitance penalty by less than 4% relative to full depletion. It changes the total drop much more, from 0.077 to 0.118 V, and the static penalty from 0.17 to 0.25 nm. The integral equation shows why:

$$
U_s-U_b=\frac{q^2s^2}{2\varepsilon_{\rm Si}N}+\frac1N\int_{U_b}^{U_s}n(U)\,dU .
$$

The first term is the full-depletion drop. The second is the contribution of the tail, and it is positive. Once the surface is nearly empty, this second term hardly grows with $s$, so it has little effect on the slope.

### The small-charge limit

Full depletion predicts that $\Delta t$ vanishes as $s\to0$. It does not vanish when the electron tail is retained. For a small band change $u=U_s-U_b$, expand $N-n\approx D\,(U-U_b)$, where $D=-dn/dU$ in the neutral gate. The integral equation becomes

$$
\frac{q^2s^2}{2\varepsilon_{\rm Si}}=\frac{Du^2}{2}
\quad\Rightarrow\quad
u=\frac{qs}{\sqrt{\varepsilon_{\rm Si}D}} .
$$

Using $V_p=u/q$ gives

$$
\Delta t\to\frac{\varepsilon_{\rm ox}}{q}\frac{1}{\sqrt{\varepsilon_{\rm Si}D}}
=\frac{\kappa_{\rm ox}}{\kappa_{\rm Si}}\lambda,
\qquad
\lambda=\sqrt{\frac{\varepsilon_{\rm Si}}{q^2D}} .
$$

The length $\lambda$ is the screening length, and it does not depend on $s$. At $s=3\times10^{12}\ \mathrm{cm^{-2}}$, with the same doping and temperature, full depletion gives 0.10 nm but the Fermi–Dirac calculation gives 0.22 nm. The simple formula has already failed there by more than a factor of two.

At the other end, $V_p$ grows as $s^2$. If it approaches the silicon gap divided by $q$, roughly 1.1 V, holes can collect at the gate surface and the donors-only picture fails. Your case is well below that. At your doping, full depletion would reach 1.1 V only at an oxide field of about 17.5 MV/cm, beyond the breakdown field of silicon dioxide (roughly 10 MV/cm), so this limit matters for more lightly doped gates.

### The larger correction: electrons are waves

The calculation above lets electrons sit right against the oxide. An electron wave is strongly suppressed there by the oxide barrier. To size this effect, I solved the Schrödinger and Poisson equations together for a 16 nm slab of gate on a 0.05 nm grid. The valleys had the same masses, with one valley axis normal to the oxide, and the wavefunctions were set to zero at the interface. I then varied the charge by ±2% to get the slope.

The centroid of the added charge moves to $\bar z=1.47$ nm, which gives

$$
\Delta t=\frac{3.9}{11.7}\times1.47\ \mathrm{nm}=0.49\ \mathrm{nm}.
$$

That is 47% above the full-depletion value. Donors, charge, temperature and bulk density of states are the same as in the Fermi–Dirac calculation, so the rise from 0.345 nm comes from the wave treatment. The drop added since $s=0$ is also larger, 0.20 V.

This is still a model. It omits exchange and correlation between electrons, penetration of the waves into the oxide, and the varied orientations of real grains. These omissions change the second digit. A grain with a (110) or (111) direction normal to the oxide gives 0.53 nm instead of 0.49 nm. For the original orientation, letting the waves enter a 3.1 eV barrier with an oxide mass of half the electron mass gives 0.46 nm, and adding a rough local exchange-correlation term brings it to about 0.45 nm. I would read the result as saying that quantum repulsion adds between about 0.1 and 0.2 nm.

### Setting this beside a real device

These parameters are roughly those of a scaled transistor with a heavily doped polysilicon gate, a silicon dioxide film of 1–2 nm and a strongly inverted channel. The assumption I would question first is that all the donors are active near the oxide. If half are active at the same $s$, the Fermi–Dirac penalty becomes 0.67 nm, about twice as large. Warming the gate to 400 K, with doping and charge fixed, raises it only from 0.345 to 0.354 nm.

The donors are also discrete. Their typical spacing, $N^{-1/3}=2.2$ nm, is larger than $W$, so the flat depletion edge is an average over area. Under a 30 nm square gate, the charge uncovers $M=s\times(30\ \mathrm{nm})^2=90$ donors. For randomly placed donors, the depth steps from one donor to the next are independent and exponentially distributed, with some mean $\ell$. The depth of the $M$th donor has mean $M\ell$ and standard deviation $\sqrt M\,\ell$, a relative spread of $1/\sqrt{90}=10.5\%$. At fixed charge, the full-depletion penalty has the same spread from gate to gate. At fixed gate voltage with a 1.5 nm oxide it is slightly smaller, about 9.6%, because a deeper edge drops more voltage and so holds less charge. This estimate ignores sideways fields around individual donors.

The oxide field of 4.64 MV/cm is below a rough breakdown field of 10 MV/cm, but a 1.5 nm oxide leaks. Take a 3.1 eV barrier, channel electrons 0.2 eV above the band edge, and an oxide mass of half the electron mass. The semiclassical (WKB) tunnelling probability is then about $3\times10^{-8}$. With an attempt rate of 0.2 eV divided by Planck's constant, the current is about 2 A/cm². At an assumed speed of $10^7$ cm/s, it carries only about $10^{12}$ electrons per cubic centimetre through the gate. Compared with $10^{20}$ donors per cubic centimetre, that does not disturb the depletion charge, although the leakage may matter for the device.

So for the problem as you posed it, use **0.33 nm**. If you are comparing with a measured capacitance, expect the gate's contribution to be larger: about 0.5 nm in the quantum model, and more if some donors are inactive.
